# Demixing of two unequally mobile cations in a growing monoxide scale: a program that tests the result

```python
"""Cation demixing in a growing solid-solution oxide (A,B)O.

Result under test: if A is the more mobile cation on the common vacancy
sublattice and the mobility ratio p does not vary with oxygen pressure,
its fraction x rises monotonically from the metal to the gas. Even a weak
fall of p toward the metal can reverse the gradient in the inner part.
Symbols: X thickness, xi = depth/X (0 metal side, 1 gas side),
u = ln(oxygen activity) = 0.5 ln(pO2/atm), p = D_A/D_B,
D_B = D0 exp(b x) pO2^(1/n), k = X dX/dt, K = k/D0,
share = flux of A / total cation flux, f = correlation factor,
omega = regular-solution energy / RT, mean = mean x of the scale.
"""
import math
import numpy as np
import sympy as sp
from scipy.constants import R
from scipy.integrate import solve_ivp, quad, trapezoid, cumulative_trapezoid
from scipy.optimize import fsolve
from scipy.special import erfc


def solve_scale(p, mean, b, n, u_in, f=1.0, omega=0.0):
    """Similarity solution, integrated from the gas side in u."""
    m = 2.0 / n

    def integrate(guess, ratio, points=None):
        K = math.exp(guess[0])
        x_gas = 1.0 / (1.0 + math.exp(-guess[1]))

        def rhs(u, state):
            xi, x, share = state
            Q = 1 + (ratio - 1) * x
            D = math.exp(m * u + b * x) / K
            phi = 1 - 2 * omega * x * (1 - x)
            dx = (x - share * Q / ratio) / (D * phi)
            du = f / (D * Q) + (ratio - 1) * phi * dx / Q
            return [1 / du, dx / du, xi * dx / du]

        return solve_ivp(rhs, (0.0, u_in), [1.0, x_gas, x_gas],
                         method="DOP853", rtol=1e-9, atol=1e-12,
                         t_eval=points)

    def residual(guess, ratio):
        end = integrate(guess, ratio).y[:, -1]
        return [end[0], (end[2] - mean) / mean]

    K_start = math.exp(b * mean) * (1 - math.exp(m * u_in)) / (m * f)
    guess = np.array([math.log(K_start), math.log(mean / (1 - mean))])
    steps = max(1, math.ceil(abs(math.log(p)) / 0.35))
    for i in range(1, steps + 1):
        ratio = p ** (i / steps)
        guess = fsolve(residual, guess, args=(ratio,), xtol=1e-10,
                       epsfcn=1e-10, full_output=True)[0]
    assert max(abs(r) for r in residual(guess, p)) < 1e-7
    u = np.linspace(0.0, u_in, 4001)
    xi, x, share = integrate(guess, p, u).y
    return {"K": math.exp(guess[0]), "u": u[::-1], "xi": xi[::-1],
            "x": x[::-1], "share": share[::-1]}


def span(s):
    return s["x"][-1] - s["x"][0]


def grow_scale(p, mean, b, n, u_in, cells):
    """Finite-volume growth from a reversed gradient; clock is ln X."""
    m, h = 2.0 / n, 1.0 / cells
    faces = np.linspace(0, 1, cells + 1)
    centres = 0.5 * (faces[1:] + faces[:-1])
    gaps = np.full(cells + 1, h)
    gaps[0] = gaps[-1] = h / 2

    def fluxes(x):
        ends = (1.5 * x[0] - 0.5 * x[1], 1.5 * x[-1] - 0.5 * x[-2])
        nodes = np.concatenate(([ends[0]], x, [ends[1]]))
        xf = 0.5 * (nodes[1:] + nodes[:-1])
        dx = np.diff(nodes) / gaps
        vac = np.exp(b * xf)
        # v = pO2^(1/n); fluxes of A and B are linear in v for given x
        slope = (p * xf + (1 - xf)) / (m * gaps)
        bias = 0.5 * (p * dx - dx)
        up = ((slope + bias) / (slope - bias)).tolist()
        add = (1 / (vac * (slope - bias))).tolist()
        fixed, per_K = [math.exp(m * u_in)], [0.0]
        for g, a in zip(up, add):
            fixed.append(g * fixed[-1])
            per_K.append(g * per_K[-1] + a)
        K = (1 - fixed[-1]) / per_K[-1]
        v = np.array(fixed) + K * np.array(per_K)
        flux_A = p * vac * (xf * np.diff(v) / (m * gaps)
                            - 0.5 * (v[1:] + v[:-1]) * dx)
        return K, flux_A, xf, ends

    def rate(_, x):
        K, flux_A, xf, ends = fluxes(x)
        share = np.concatenate(([mean], flux_A[1:-1] / K, [ends[1]]))
        x_face = np.concatenate(([ends[0]], xf[1:-1], [ends[1]]))
        return -np.diff(share - faces * x_face) / h - x

    run = solve_ivp(rate, (0, 12), mean * (1.5 - centres), method="BDF",
                    rtol=1e-6, atol=1e-9)
    assert run.success
    x = run.y[:, -1]
    return centres, x, fluxes(x)[0]


# ---- symbolic elimination from the full Onsager fluxes (Manning form)
x_, p_, D_, k_, s_, g_, f_, phi_ = sp.symbols("x p D k s g f phi",
                                              positive=True)
force_A = g_ - phi_ * s_ / x_
force_B = g_ + phi_ * s_ / (1 - x_)
mob_A, mob_B = p_ * D_ * x_, D_ * (1 - x_)
wind = (1 - f_) / f_ * (mob_A * force_A + mob_B * force_B) / (mob_A + mob_B)
J_A, J_B = mob_A * (force_A + wind), mob_B * (force_B + wind)
g_sol = sp.solve(sp.together(J_A + J_B - k_), g_)[0]
Q_ = 1 + (p_ - 1) * x_
assert sp.simplify(J_A.subs(g_, g_sol)
                   - p_ * (k_ * x_ - D_ * phi_ * s_) / Q_) == 0
assert sp.simplify(g_sol - f_ * k_ / (D_ * Q_)
                   - (p_ - 1) * phi_ * s_ / Q_) == 0

# ---- worked example: Ni-rich (Co,Ni)O, A = Co, rough parameters
T, p_gas, p_inner = 1473.0, 1.0, 1e-8
p, mean, b, n, D0 = 2.0, 0.10, 4.0, 4, 1e-10
hours = 10.0
u_in = 0.5 * math.log(p_inner / p_gas)
ex = solve_scale(p, mean, b, n, u_in)
xi, x, share, K = ex["xi"], ex["x"], ex["share"], ex["K"]
assert abs(trapezoid(x, xi) - mean) < 1e-5
assert np.all(np.diff(x) > -1e-9) and span(ex) > 0.01

# sign identity: W = D_B x'/k obeys a linear homogeneous equation
Q = 1 + (p - 1) * x
D = np.exp(2 / n * ex["u"] + b * x) / K
W = x - share * Q / p
growth = (p - (p - 1) * share - xi * Q) / (p * D)
integral = cumulative_trapezoid(growth, xi, initial=0)
predicted = W[-1] * np.exp(integral - integral[-1])
outer = xi > 0.3
identity_error = np.max(np.abs(predicted[outer] / W[outer] - 1))
assert identity_error < 1e-3
slope_gas = (p - 1) * x[-1] * (1 - x[-1]) / (p * D[-1])
slope_fd = (x[-1] - x[-2]) / (xi[-1] - xi[-2])
assert abs(slope_fd / slope_gas - 1) < 5e-3

# ---- growth simulation, two meshes, and equal-mobility control
errors, K_errors = [], []
for cells in (60, 120):
    centres, x_sim, K_sim = grow_scale(p, mean, b, n, u_in, cells)
    errors.append(np.max(np.abs(x_sim - np.interp(centres, xi, x))))
    K_errors.append(abs(K_sim / K - 1))
assert errors[1] < 1e-3 and errors[1] < errors[0]
assert K_errors[1] < 5e-3
_, x_equal, K_equal = grow_scale(1.0, mean, b, n, u_in, 60)
assert np.ptp(x_equal) < 1e-4
K_wagner = quad(lambda u: math.exp(2 * u / n + b * mean), u_in, 0)[0]
assert abs(K_equal / K_wagner - 1) < 1e-3

# ---- sign of the enrichment for other parameter sets
for case in ((5.0, 0.5, 0.0, 6), (3.0, 0.3, -2.0, 4), (0.5, 0.4, 2.0, 4)):
    other = solve_scale(*case, u_in)
    sign = math.copysign(1, case[0] - 1)
    assert np.all(sign * np.diff(other["x"]) > -1e-8)
    assert sign * span(other) > 0.01

# ---- limiting laws
drop = 1e-3


def small_drop_law(ratio, x_mean):
    return ((ratio - 1) * x_mean * (1 - x_mean) * drop
            / (ratio * (1 - x_mean) + x_mean))


strong = span(solve_scale(5.0, 0.5, b, n, -drop))
assert abs(strong / small_drop_law(5.0, 0.5) - 1) < 5e-3
small = span(solve_scale(p, mean, b, n, -drop))
small_law = small_drop_law(p, mean)
assert abs(small / small_law - 1) < 5e-3


def contrast_factor(order, u_inner):
    m = 2.0 / order
    r = math.exp(m * u_inner)
    d = m * r / (1 - r)
    return quad(lambda z: ((d + m * z) / (d + m)) ** ((1 + d / m) / m)
                * math.exp((1 - z) / m) / (d + m * z), 0, 1)[0]


eps = 1e-3
G_numeric = (span(solve_scale(1 + eps, mean, b, n, u_in))
             - span(solve_scale(1 - eps, mean, b, n, u_in))) \
    / (2 * eps * mean * (1 - mean))
G_law = contrast_factor(n, u_in)
G_limit = (math.e ** 2 - 3) / 2
assert abs(G_numeric / G_law - 1) < 1e-3
assert abs(contrast_factor(4, -60.0) / G_limit - 1) < 1e-6

# ---- alloy side: bulk alloy composition that delivers this mean,
# if the alloy stays single-phase (no internal oxidation)
k = K * D0
D_alloy, volume_ratio, exchange_kJ = 1e-10, 1.7, 22.0
K_ex = math.exp(exchange_kJ * 1e3 / (R * T))
odds = x[0] / (1 - x[0]) / K_ex
N_int = odds / (1 + odds)
gam = math.sqrt(k / (2 * D_alloy)) / volume_ratio
F = math.exp(-gam ** 2) / (math.sqrt(math.pi) * gam * erfc(gam))
N_bulk = (mean + (F - 1) * N_int) / F
deficit = quad(lambda z: (N_bulk - N_int) * erfc(z) / erfc(gam),
               gam, gam + 10)[0]
assert abs((N_bulk * gam + deficit) / gam - mean) < 1e-7

# ---- some neglected or roughly known effects (p constant in each run)
variants = [
    ("correlation factor f=0.7815", dict(f=0.7815)),
    ("mixing energy +5 kJ/mol", dict(omega=5e3 / (R * T))),
    ("mixing energy -5 kJ/mol", dict(omega=-5e3 / (R * T))),
    ("pressure exponent 1/6", dict(n=6)),
    ("inner pO2 1e-10 atm", dict(u_in=0.5 * math.log(1e-10))),
    ("mobility ratio 3", dict(p=3.0)),
    ("no composition effect on D (b=0)", dict(b=0.0)),
]
base = dict(p=p, mean=mean, b=b, n=n, u_in=u_in)
vacancy_gas = 0.01
vacancies = vacancy_gas * D / D[-1]
flux_change = trapezoid(xi, vacancies)
X_um = math.sqrt(2 * k * hours * 3600) * 1e4

print(f"temperature {T:.0f} K; gas pO2 {p_gas:.0f} atm; "
      f"inner pO2 {p_inner:.0e} atm")
print(f"p = D_Co/D_Ni {p:.1f}; mean Co fraction {mean:.2f}; "
      f"b {b:.1f}; n {n}")
print(f"D_Ni in NiO at gas side {D0:.1e} cm2/s")
print(f"u at inner side {u_in:.3f}; D_B pressure factor there "
      f"{math.exp(2 * u_in / n):.3f}")
print("profile: xi, Co fraction, pO2 (atm), Co share of flux")
for z in (0.0, 0.25, 0.5, 0.75, 1.0):
    print(f"  {z:.2f}  {np.interp(z, xi, x):.4f}  "
          f"{math.exp(2 * np.interp(z, xi, ex['u'])):.2e}  "
          f"{np.interp(z, xi, share):.4f}")
print(f"Co fraction difference, gas minus metal side {span(ex):.4f}")
print(f"gas-side Co fraction / mean {x[-1] / mean:.3f}")
print(f"dx/dxi at gas side {slope_gas:.4f}")
print(f"K = k/D0 {K:.4f}; growth constant k {k:.3e} cm2/s")
print(f"K for equal mobilities (p=1), same mean {K_wagner:.4f}")
print(f"thickness after {hours:.0f} h {X_um:.1f} um")
print(f"simulation, max Co fraction error: 60 cells {errors[0]:.1e}, "
      f"120 cells {errors[1]:.1e}")
print(f"simulation, relative error of K: 60 cells {K_errors[0]:.1e}, "
      f"120 cells {K_errors[1]:.1e}")
print(f"p=1 control: remaining Co fraction range {np.ptp(x_equal):.1e}")
print(f"sign identity, max relative error {identity_error:.1e}")
print(f"small drop du={drop:.0e}: dx solved {small:.4e}, "
      f"law {small_law:.4e}")
print(f"same drop, p=5, mean 0.5: dx solved {strong:.4e}, "
      f"law {small_drop_law(5.0, 0.5):.4e}")
print(f"small-contrast factor: solved {G_numeric:.4f}, law {G_law:.4f}, "
      f"zero inner pressure {G_limit:.4f}")
print(f"small-contrast law used at p={p:.0f}: dx "
      f"{(p - 1) * mean * (1 - mean) * G_law:.4f}")
print("variants: Co fraction metal side, gas side, k (cm2/s)")
for label, change in variants:
    v = solve_scale(**{**base, **change})
    assert span(v) > 0
    print(f"  {label}: {v['x'][0]:.4f}, {v['x'][-1]:.4f}, "
          f"{v['K'] * D0:.3e}")
print(f"vacancy fraction at gas side (rough upper value) {vacancy_gas:.2f}; "
      f"total flux change across scale {100 * flux_change:.2f} %")
print(f"alloy inputs (rough): D {D_alloy:.0e} cm2/s, oxide/metal volume "
      f"{volume_ratio:.1f}, exchange energy {exchange_kJ:.0f} kJ/mol")
print(f"exchange constant {K_ex:.2f}; gamma {gam:.3f}; F {F:.3f}")
print(f"alloy Co fraction: interface {N_int:.4f}, bulk {N_bulk:.4f}")
print("all tests passed")
```

It prints:

```
temperature 1473 K; gas pO2 1 atm; inner pO2 1e-08 atm
p = D_Co/D_Ni 2.0; mean Co fraction 0.10; b 4.0; n 4
D_Ni in NiO at gas side 1.0e-10 cm2/s
u at inner side -9.210; D_B pressure factor there 0.010
profile: xi, Co fraction, pO2 (atm), Co share of flux
  0.00  0.0527  1.00e-08  0.1000
  0.25  0.0677  8.38e-03  0.1024
  0.50  0.0978  1.04e-01  0.1138
  0.75  0.1304  4.07e-01  0.1341
  1.00  0.1600  1.00e+00  0.1600
Co fraction difference, gas minus metal side 0.1073
gas-side Co fraction / mean 1.600
dx/dxi at gas side 0.1102
K = k/D0 3.1091; growth constant k 3.109e-10 cm2/s
K for equal mobilities (p=1), same mean 2.9538
thickness after 10 h 47.3 um
simulation, max Co fraction error: 60 cells 1.8e-05, 120 cells 4.6e-06
simulation, relative error of K: 60 cells 1.2e-05, 120 cells 3.4e-06
p=1 control: remaining Co fraction range 1.4e-09
sign identity, max relative error 7.4e-07
small drop du=1e-03: dx solved 4.7364e-05, law 4.7368e-05
same drop, p=5, mean 0.5: dx solved 3.3330e-04, law 3.3333e-04
small-contrast factor: solved 2.1802, law 2.1802, zero inner pressure 2.1945
small-contrast law used at p=2: dx 0.1962
variants: Co fraction metal side, gas side, k (cm2/s)
  correlation factor f=0.7815: 0.0526, 0.1715, 3.942e-10
  mixing energy +5 kJ/mol: 0.0526, 0.1643, 3.108e-10
  mixing energy -5 kJ/mol: 0.0527, 0.1563, 3.110e-10
  pressure exponent 1/6: 0.0527, 0.1776, 4.482e-10
  inner pO2 1e-10 atm: 0.0526, 0.1604, 3.130e-10
  mobility ratio 3: 0.0357, 0.1823, 3.162e-10
  no composition effect on D (b=0): 0.0527, 0.1691, 2.107e-10
vacancy fraction at gas side (rough upper value) 0.01; total flux change across scale 0.54 %
alloy inputs (rough): D 1e-10 cm2/s, oxide/metal volume 1.7, exchange energy 22 kJ/mol
exchange constant 6.03; gamma 0.733; F 1.499
alloy Co fraction: interface 0.0091, bulk 0.0697
all tests passed
```
